# Where the cyclotron and optical phonon energies of GaAs meet: a program that tests the result

```python
# Result under test: for a parabolic band of mass m = 0.067 m_e, the Landau
# level spacing hbar*e*B/m equals a 36 meV phonon energy at
# B = m*E_LO/(hbar*e), near 21 tesla.
# Symbols: B magnetic field, E_LO phonon energy, l magnetic length,
# r_p polaron length, alpha Froehlich coupling, E_g band gap.
# Energies are in meV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import sici

# Rough typical values for lightly doped bulk GaAs
mass_ratio = 0.067
E_LO = 36.0
E_g = 1500.0
eps_inf, eps_static = 10.9, 12.9
temperature = 77.0            # K
mobility_cm2 = 1.0e5          # cm^2/(V s)
density_cm3 = 1.0e15          # cm^-3

e, hbar = const.e, const.hbar
mass = mass_ratio * const.m_e
kinetic = hbar**2 / (2 * mass) / e * 1e3 * 1e18   # hbar^2/2m, meV nm^2


def cyclotron_energy(B):
    return hbar * B / mass * 1e3


def inverse_length_squared(B):
    return e * B / hbar * 1e-18


# Parabolic band: diagonalize the Landau-gauge Hamiltonian on a grid
x_grid = np.linspace(-100.0, 100.0, 4001)
dx = x_grid[1] - x_grid[0]


def grid_levels(B, k):
    potential = kinetic * (k + x_grid * inverse_length_squared(B))**2
    diagonal = 2 * kinetic / dx**2 + potential
    off = np.full(len(x_grid) - 1, -kinetic / dx**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 2))


def grid_gap(B, k=0.0):
    levels = grid_levels(B, k)
    return levels[1] - levels[0]


B_cross = E_LO * 1e-3 * mass / hbar
B_grid = brentq(lambda B: grid_gap(B) - E_LO, 12.0, 35.0, xtol=1e-8)
assert abs(B_grid / B_cross - 1) < 1e-4      # grid error is of order dx^2
assert round(B_grid) == 21
for B in (12.0, 20.0, 30.0):
    for k in (-0.6, 0.0, 0.6):
        levels = grid_levels(B, k)
        expected = cyclotron_energy(B) * (np.arange(3) + 0.5)
        assert np.allclose(levels, expected, rtol=1e-4)

# Nonparabolic band: closed form against a three-component matrix
def nonparabolic_level(n, B):
    ratio = (n + 0.5) * cyclotron_energy(B) / E_g
    return 0.5 * E_g * (np.sqrt(1 + 4 * ratio) - 1)


def nonparabolic_gap(B):
    return nonparabolic_level(1, B) - nonparabolic_level(0, B)


B_nonpar = brentq(lambda B: nonparabolic_gap(B) - E_LO, 15.0, 35.0)
size = 30
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
scale = 0.5 * np.sqrt(E_g * cyclotron_energy(B_nonpar))
px = scale * (lower + lower.T)
py = 1j * scale * (lower.T - lower)
zero, one = np.zeros((size, size)), np.eye(size)
band_matrix = np.block([[zero, px, py],
                        [px, -E_g * one, zero],
                        [py, zero, -E_g * one]])
band_levels = np.linalg.eigvalsh(band_matrix)
conduction = band_levels[band_levels > 0]
assert abs(conduction[1] - conduction[0] - E_LO) < 1e-6
gap_at_cross = nonparabolic_gap(B_cross)
first_order_gap = E_LO * (1 - 2 * E_LO / E_g)
# The next term in the expansion is of relative order (E_LO/E_g)^2
assert abs(gap_at_cross / first_order_gap - 1) < 10 * (E_LO / E_g)**2

# Polar coupling and its static screening condition
rydberg = const.Rydberg * const.h * const.c / e * 1e3
screening = 1 / eps_inf - 1 / eps_static
alpha = screening * np.sqrt(rydberg * mass_ratio / E_LO)
r_p = np.sqrt(kinetic / E_LO)
l_cross = 1 / np.sqrt(inverse_length_squared(B_cross))
assert abs(l_cross**2 / (2 * r_p**2) - 1) < 1e-10
distance = 20.0
fourier_integral = sici(1e8)[0] / distance
exchange = 8 * np.pi * alpha * E_LO * r_p / (2 * np.pi**2) * fourier_integral
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e3 * 1e9
assert abs(exchange / (coulomb * screening / distance) - 1) < 1e-6

# Landau overlap between levels 0 and 1 from a matrix exponential
ladder = np.diag(np.sqrt(np.arange(1, 60)), 1)
for u in (0.2, 1.0, 2.5):
    wave = expm(1j * np.sqrt(u) * (ladder + ladder.T))
    assert abs(abs(wave[0, 1])**2 - u * np.exp(-u)) < 1e-9


# Resonant shift: self-consistent equation, energy unit E_LO
def shift_mismatch(delta):
    root = np.sqrt(delta)
    # substitution u = s^2 removes the square-root endpoint
    integral = quad(lambda s: 2 * s**2 * np.exp(-s**2) / (s + root),
                    0, 9)[0]
    return delta - alpha * integral / (2 * root)


delta = brentq(shift_mismatch, 1e-4, 1.0)

# Same shift by diagonalizing one state coupled to a phonon continuum
nodes, weights = np.polynomial.legendre.leggauss(120)
t = 0.5 * (nodes + 1)
k_nodes = t / (1 - t)
k_weights = 0.5 * weights / (1 - t)**2
strength = np.array([
    quad(lambda s: 2 * s**3 * np.exp(-s**2) / (s**2 + k**2), 0, 9)[0]
    for k in k_nodes])
couplings = np.sqrt(alpha / np.pi * k_weights * strength)
coupled = np.diag(np.concatenate(([0.0], k_nodes**2)))
coupled[0, 1:] = couplings
coupled[1:, 0] = couplings
delta_diagonal = -np.linalg.eigvalsh(coupled)[0]
assert abs(delta_diagonal / delta - 1) < 1e-3   # finite continuum grid

# Scattering width: response of a decaying rotating velocity
mobility = mobility_cm2 * 1e-4
tau = mobility * mass / e
half_width = hbar / tau / e * 1e3
omega_tau = mobility * B_cross


def absorption(detuning):
    rate = detuning * 1e-3 * e / hbar
    return quad(lambda s: np.exp(-s) * np.cos(rate * tau * s), 0, 50)[0]


assert abs(absorption(half_width) / absorption(0.0) - 0.5) < 1e-7
assert abs(E_LO / half_width / omega_tau - 1) < 1e-10

# Temperature and electron filling
thermal = const.k * temperature / e * 1e3
population_ratio = np.exp(-E_LO / thermal)
density = density_cm3 * 1e-21
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi = kinetic * k_fermi**2
radius = 30
axis = np.arange(-radius, radius + 1)
square = axis**2
sphere = (square[:, None, None] + square[None, :, None]
          + square[None, None, :]) <= radius**2
box_length = 2 * np.pi * radius / k_fermi
counted_density = 2 * sphere.sum() / box_length**3
assert abs(counted_density / density - 1) < 0.01  # finite lattice surface

print(f"Mass ratio m/m_e: {mass_ratio:.3f}")
print(f"Phonon energy: {E_LO:.1f} meV")
print(f"Cyclotron energy per tesla: {cyclotron_energy(1.0):.4f} meV/T")
for B in (10.0, 20.0, 21.0, 25.0):
    print(f"Cyclotron energy at {B:.0f} T: {cyclotron_energy(B):.2f} meV")
print(f"Crossing field, formula: {B_cross:.3f} T")
print(f"Crossing field, grid diagonalization: {B_grid:.3f} T")
print(f"Field change per meV of phonon energy: {B_cross/E_LO:.3f} T/meV")
print(f"Magnetic length at crossing: {l_cross:.2f} nm")
print(f"Band gap used: {E_g/1000:.2f} eV")
print(f"Nonparabolic spacing at parabolic crossing: {gap_at_cross:.2f} meV")
print(f"First-order nonparabolic spacing: {first_order_gap:.2f} meV")
print(f"Nonparabolic crossing field: {B_nonpar:.2f} T")
print(f"Nonparabolic field shift: {B_nonpar-B_cross:.2f} T")
print(f"High-frequency dielectric constant: {eps_inf:.1f}")
print(f"Static dielectric constant: {eps_static:.1f}")
print(f"Froehlich coupling alpha: {alpha:.4f}")
print(f"Polaron length r_p: {r_p:.2f} nm")
print(f"Resonant shift delta, equation: {delta:.4f} (unit E_LO)")
print(f"Resonant shift, diagonalization: {delta_diagonal:.4f} (unit E_LO)")
print(f"Resonant downward shift: {delta*E_LO:.2f} meV")
print(f"Mobility used: {mobility_cm2:.0f} cm2/Vs")
print(f"Scattering time: {tau*1e12:.2f} ps")
print(f"omega_c tau at crossing: {omega_tau:.0f} (no unit)")
print(f"Scattering half-width: {half_width:.3f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.2f} meV")
print(f"Level 1 to level 0 population ratio: {population_ratio:.5f}")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Zero-field Fermi energy: {fermi:.3f} meV")
print("success")
```

Output:

```
Mass ratio m/m_e: 0.067
Phonon energy: 36.0 meV
Cyclotron energy per tesla: 1.7279 meV/T
Cyclotron energy at 10 T: 17.28 meV
Cyclotron energy at 20 T: 34.56 meV
Cyclotron energy at 21 T: 36.29 meV
Cyclotron energy at 25 T: 43.20 meV
Crossing field, formula: 20.835 T
Crossing field, grid diagonalization: 20.835 T
Field change per meV of phonon energy: 0.579 T/meV
Magnetic length at crossing: 5.62 nm
Band gap used: 1.50 eV
Nonparabolic spacing at parabolic crossing: 34.40 meV
First-order nonparabolic spacing: 34.27 meV
Nonparabolic crossing field: 21.85 T
Nonparabolic field shift: 1.02 T
High-frequency dielectric constant: 10.9
Static dielectric constant: 12.9
Froehlich coupling alpha: 0.0716
Polaron length r_p: 3.97 nm
Resonant shift delta, equation: 0.0861 (unit E_LO)
Resonant shift, diagonalization: 0.0861 (unit E_LO)
Resonant downward shift: 3.10 meV
Mobility used: 100000 cm2/Vs
Scattering time: 3.81 ps
omega_c tau at crossing: 208 (no unit)
Scattering half-width: 0.173 meV
Temperature: 77 K
Thermal energy: 6.64 meV
Level 1 to level 0 population ratio: 0.00440
Electron density: 1.0e+15 cm^-3
Zero-field Fermi energy: 0.544 meV
success
```
